# Appendix: Backgating in a model with four charge sheets

## Model and conventions

An n-type GaAs channel of donor density $N$ and thickness $a$ lies on semi-insulating GaAs doped with Cr. The Cr is assumed to supply a uniform density $N_t$ of electron traps, neutral when empty and of charge $-q$ when filled, with $q>0$. A side gate at distance $d$ is held at $-V$ relative to the source, with $V\ge 0$ and the drain at source potential. Channel and substrate have the same permittivity $\varepsilon$, and free-electron charge is left out of the space-charge layers.

The side gate acts on the channel through two elements in series:

- **Lateral path.** It has length $d$ and ends on an equipotential node B beneath the channel. It carries no current until injected electrons have filled all its traps with zero field at the side gate. The voltage drop at that point is $V_{TFL}$, and the path holds this drop while it conducts.
- **Channel–substrate junction.** It lies between B and the channel, with a built-in barrier $\phi$. Its current rises strictly with the reverse bias $u$ and vanishes at $u=0$.

If $u>0$, current flows, the path holds $V_{TFL}$, and $u=V-V_{TFL}$. If $u=0$, the path takes all of $V$, which requires $V\le V_{TFL}$. The junction therefore supports

$$V_b=\phi+\max(0,\;V-V_{TFL}).$$

The sheet model replaces each uniformly charged layer by one sheet at its midplane, carrying the whole charge of the layer.

## Closed solution

**Lateral path.** One sheet of $N_t d$ filled traps per area lies at $d/2$. The field is zero between the side gate and the sheet, and has magnitude $qN_td/\varepsilon$ over the remaining $d/2$. Hence

$$V_{TFL}=\frac{qN_td}{\varepsilon}\,\frac d2=\frac{qN_td^2}{2\varepsilon}.$$

**Junction.** The channel is depleted from below over a depth $\delta$, and traps are filled to a depth $w$ in the substrate. Zero field outside the junction requires $N\delta=N_tw$. The two sheets are $(\delta+w)/2$ apart, so

$$V_b=\frac{qN\delta}{\varepsilon}\,\frac{\delta+w}{2},\qquad
\delta=\sqrt{\frac{2\varepsilon N_tV_b}{qN(N+N_t)}} .$$

**Gate.** At threshold the gate depletes the remaining thickness $a-\delta$. Its donor sheet lies at half that depth, which gives the pinch-off voltage, counted positive,

$$V_p=\frac{qN(a-\delta)^2}{2\varepsilon},\qquad V_T=V_{bi}-V_p ,$$

where $V_T$ is the threshold voltage and $V_{bi}$ the fixed built-in voltage of the gate contact.

Let $\delta_0$ be the depth at $V_b=\phi$ and $\delta_1$ the depth at a bias above $V_{TFL}$. The shifts are

$$\Delta V_p=-\Delta V_T=-\frac{qN}{\varepsilon}(\delta_1-\delta_0)\left(a-\frac{\delta_0+\delta_1}{2}\right).$$

To first order in the depletion depths this is $-qNa(\delta_1-\delta_0)/\varepsilon$. For $V>V_{TFL}$, differentiating $V_T$ and $V_b$ with respect to $\delta$ and dividing gives

$$\frac{dV_T}{dV}=\frac{a-\delta}{\delta+w}.$$

These results hold for $\delta<a$ and a substrate deeper than $w$.

## Numbers

The static dielectric constant is 12.87 (300 K; compiled value, Rakita 2019). The assumed parameters are $N=$ 10¹⁷ cm⁻³, $a=$ 200 nm, $N_t=$ 10¹⁵ cm⁻³, $d=$ 4000 nm and $\phi=$ 0.7 V. They give $V_{TFL}=$ 11.2 V. The second row below is for $V=$ 15 V.

| Side-gate bias | $V_b$ (V) | $\delta$ (nm) | $w$ (nm) | $V_p$ (V) |
|---|---|---|---|---|
| up to $V_{TFL}$ | 0.7 | 9.93 | 993 | 2.54 |
| above $V_{TFL}$ | 4.45 | 25.0 | 2500 | 2.15 |

The threshold voltage rises by 0.388 V, so the n-channel device turns off at a less negative gate voltage. The first-order expression gives 0.425 V. At this bias the slope $dV_T/dV$ is 0.0692.

## Comparison with the general statement

Let a layer of length $L$ have number density $n(x)$ of charges of one sign, with zero field at $x=0$. Integrating Poisson's equation twice and exchanging the order of integration gives the magnitude of the voltage drop,

$$U=\frac q\varepsilon\int_0^L (L-x)\,n(x)\,dx=\frac{qS}{\varepsilon}(L-\bar x),$$

where $S=\int_0^L n\,dx$ and $\bar x$ is the centroid. The drop depends on the distribution through $S$ and $\bar x$ alone. A uniform layer has $\bar x=L/2$, so its midplane sheet gives the same drop. The junction consists of two such layers, each measured from its own zero-field edge, and their drops add.

| Drop at the second bias | Sheets (V) | Uniform layers, integrated (V) |
|---|---|---|
| lateral path | 11.2 | 11.2 |
| junction | 4.45 | 4.45 |
| gate layer | 2.15 | 2.15 |

The agreement concerns the drops between the ends of the layers. Inside them the potentials differ: halfway along the lateral path the uniform layer has accumulated $V_{TFL}/4$, and the sheet model zero. Since $V_{TFL}$, $\delta$ and $V_p$ follow from the end-to-end drops and charge balance, the four sheets reproduce the backgating threshold and the threshold-voltage shift of the uniformly charged layers.